\section*{Saddle Hamiltonian and conventions}

I take a system with $n\ge 2$ degrees of freedom whose potential has a stationary point of energy $E_0$ with one unstable and $n-1$ stable normal modes. In mass-weighted normal coordinates $Q_k$ with momenta $P_k=\dot Q_k$, the Hamiltonian truncated at second order is
\begin{equation}
H=E_0+\tfrac12\left(P_1^2-\lambda^2Q_1^2\right)+\tfrac12\sum_{k=2}^{n}\left(P_k^2+\omega_k^2Q_k^2\right),\qquad \lambda,\omega_k>0 .
\end{equation}
The truncation is my premise, and every statement about the saddle below refers to this quadratic $H$. Frequencies are angular frequencies.

I rescale by $q_1=\sqrt{\lambda}\,Q_1$, $p_1=P_1/\sqrt{\lambda}$ and, for $k\ge2$, $q_k=\sqrt{\omega_k}\,Q_k$, $p_k=P_k/\sqrt{\omega_k}$. Each product $dq_k\,dp_k$ is unchanged, so the map is canonical, and
\begin{equation}
H=E_0+\tfrac{\lambda}{2}(p_1^2-q_1^2)+H_b,\qquad H_b=\sum_{k=2}^{n}\tfrac{\omega_k}{2}(p_k^2+q_k^2).
\end{equation}
I call $H_b$ the bath energy. I fix $E>E_0$ and write $\varepsilon=E-E_0$. Phase space has dimension $2n$ and the energy shell $H=E$ has dimension $2n-1$.

\section*{The NHIM}

Hamilton's equations for the first pair are $\dot q_1=\lambda p_1$ and $\dot p_1=\lambda q_1$. If $q_1=p_1=0$ at one time, both stay zero. The set
\begin{equation}
\mathcal N_E=\{q_1=p_1=0,\; H_b=\varepsilon\}
\end{equation}
is therefore invariant. It is an ellipsoid in the $(2n-2)$-dimensional bath space, and rescaling its axes turns it into the sphere $S^{2n-3}$.

For the normal directions I set
\begin{equation}
u=\frac{p_1+q_1}{\sqrt2},\qquad s=\frac{p_1-q_1}{\sqrt2},\qquad \dot u=\lambda u,\qquad \dot s=-\lambda s .
\end{equation}
On $\mathcal N_E$ the differential $dH$ has no component along $u$ or $s$. The tangent space of the shell is thus the tangent space of $\mathcal N_E$ plus the two directions $u$ and $s$. These grow and shrink as $e^{\lambda t}$ and $e^{-\lambda t}$, while each bath pair merely rotates, so that tangent vectors of $\mathcal N_E$ stay bounded in both time directions. Normal rates $\pm\lambda$ against tangential rates of zero are what normal hyperbolicity requires. Hence $\mathcal N_E$ is a normally hyperbolic invariant manifold, a NHIM.

\section*{Its stable and unstable manifolds}

In the new variables the first term of the energy is a product,
\begin{equation}
\tfrac{\lambda}{2}(p_1^2-q_1^2)=\lambda us,\qquad \lambda us+H_b=\varepsilon .
\end{equation}
A trajectory approaches $\mathcal N_E$ for $t\to+\infty$ if and only if $u=0$: a nonzero $u$ grows, and with $u=0$ the energy equation gives $H_b=\varepsilon$ while $s$ decays. Time reversal exchanges the roles of $u$ and $s$. Therefore
\begin{equation}
W^s=\{u=0,\;H_b=\varepsilon\},\qquad W^u=\{s=0,\;H_b=\varepsilon\}.
\end{equation}
Each is a product $S^{2n-3}\times\mathbb R$ of dimension $2n-2$, one less than the shell.

Every point of the shell with $u=0$ lies on $W^s$. A continuous path in the shell from $u<0$ to $u>0$ must hence cross $W^s$, and a path from $s<0$ to $s>0$ must cross $W^u$. This is the sense in which the two manifolds divide the shell. To read off the fates, I use
\begin{equation}
q_1(t)=\frac{u_0e^{\lambda t}-s_0e^{-\lambda t}}{\sqrt2},\qquad p_1(t)=\frac{u_0e^{\lambda t}+s_0e^{-\lambda t}}{\sqrt2}.
\end{equation}
The sign of $u_0$ fixes the side reached in the future, and the sign of $s_0$ fixes the side of origin:
\begin{itemize}
\item $u_0>0,\ s_0>0$: from $q_1=-\infty$ to $q_1=+\infty$, forward reactive.
\item $u_0<0,\ s_0<0$: from $q_1=+\infty$ to $q_1=-\infty$, backward reactive.
\item $u_0>0,\ s_0<0$: $q_1>0$ at all times, nonreactive.
\item $u_0<0,\ s_0>0$: $q_1<0$ at all times, nonreactive.
\end{itemize}

\section*{The dividing surface}

I cut the shell at $q_1=0$:
\begin{equation}
\mathcal D_E=\left\{q_1=0,\;\tfrac{\lambda}{2}p_1^2+H_b=\varepsilon\right\}.
\end{equation}
This is an ellipsoid in the $2n-1$ variables $(p_1,q_2,p_2,\dots,q_n,p_n)$, hence a sphere $S^{2n-2}$. Its equator $p_1=0$ is $\mathcal N_E$. The equator separates a forward hemisphere, $p_1>0$, from a backward one, $p_1<0$. Since $\dot q_1=\lambda p_1$, the flow crosses each open hemisphere in one direction.

There is no recrossing. On a forward reactive trajectory $u$ and $s$ are positive, so $\dot q_1=\lambda(u+s)/\sqrt2>0$ throughout, and $q_1$ passes zero once. Conversely, a point of the forward hemisphere has $u=s=p_1/\sqrt2>0$ and lies on a forward reactive trajectory. Nonreactive trajectories keep $q_1\neq0$ and miss the surface.

\section*{The one-way flux}

I weight the shell by the Liouville measure $\delta(H-E)\,d^nq\,d^np$. The flux through the forward hemisphere is
\begin{equation}
\phi(E)=\int d^nq\,d^np\;\delta(H-E)\,\delta(q_1)\,\dot q_1\,\Theta(p_1).
\end{equation}
The $q_1$ integral sets $q_1=0$. With $w=\lambda p_1^2/2$ and $dw=\lambda p_1\,dp_1$, the $p_1$ integral becomes
\begin{equation}
\int_0^\infty dp_1\,\lambda p_1\,\delta\!\left(\tfrac{\lambda}{2}p_1^2+H_b-\varepsilon\right)=\int_0^\infty dw\,\delta(w+H_b-\varepsilon)=\Theta(\varepsilon-H_b),
\end{equation}
apart from the set $H_b=\varepsilon$, which has zero volume in bath space. The rate $\lambda$ has cancelled, and
\begin{equation}
\phi(E)=\int_{H_b\le\varepsilon}\prod_{k=2}^{n}dq_k\,dp_k .
\end{equation}
So the flux equals the volume that the NHIM encloses in bath space.

To evaluate it I use actions $I_k=(p_k^2+q_k^2)/2$ and their angles. Then $dq_k\,dp_k=dI_k\,d\theta_k$ in absolute value, and $H_b=\sum_k\omega_kI_k$. The angles give $(2\pi)^{n-1}$. What remains is the volume $v_{n-1}(\varepsilon)$ of the simplex $I_k\ge0$, $\sum_k\omega_kI_k\le\varepsilon$. For $m$ actions, relabelled $1,\dots,m$, I claim
\begin{equation}
v_m(\varepsilon)=\frac{\varepsilon^m}{m!\,\prod_{k=1}^{m}\omega_k}.
\end{equation}
For $m=1$ this is the length $\varepsilon/\omega_1$. If it holds for $m-1$, then slicing at fixed $I_m$ gives
\begin{equation}
v_m(\varepsilon)=\int_0^{\varepsilon/\omega_m}\frac{(\varepsilon-\omega_mI_m)^{m-1}}{(m-1)!\,\prod_{k=1}^{m-1}\omega_k}\,dI_m=\frac{\varepsilon^m}{m!\,\prod_{k=1}^{m}\omega_k},
\end{equation}
which completes the induction. With $m=n-1$ and the original labels,
\begin{equation}
\boxed{\;\phi(E)=\frac{(2\pi)^{n-1}(E-E_0)^{n-1}}{(n-1)!\,\prod_{k=2}^{n}\omega_k}\;}
\end{equation}
The product runs over the stable modes of the saddle. The unit of $\phi$ is action to the power $n-1$, so $\phi/h^{n-1}$ is a pure number, the enclosed volume in Planck cells.

\section*{From the flux to the RRK rate}

For a rate I need the weight of the reactant. I place the energy zero at the bottom of the well on the side $q_1<0$ and take that well as harmonic up to $E$, with frequencies $\Omega_1,\dots,\Omega_n$. The volume formula with $n$ modes gives $(2\pi)^nE^n/(n!\prod_j\Omega_j)$ for the region below $E$. Its energy derivative is the Liouville weight of the reactant shell,
\begin{equation}
\rho(E)=\frac{(2\pi)^nE^{n-1}}{(n-1)!\,\prod_{j=1}^{n}\Omega_j}.
\end{equation}
If the ensemble is uniform on this shell, the fraction leaving through $\mathcal D_E$ per unit time is
\begin{equation}
k(E)=\frac{\phi(E)}{\rho(E)}=\frac{1}{2\pi}\,\frac{\prod_{j=1}^{n}\Omega_j}{\prod_{k=2}^{n}\omega_k}\left(1-\frac{E_0}{E}\right)^{n-1}.
\end{equation}
This is the RRK form: a frequency factor times a power $n-1$ of the fractional excess energy.

\section*{H$_2$O at zero angular momentum}

First I count the degrees of freedom. In the centre-of-mass frame I use two mass-weighted Jacobi vectors $\mathbf x_1,\mathbf x_2$ with velocities $\mathbf v_1,\mathbf v_2$, so that zero angular momentum reads
\begin{equation}
\mathbf x_1\times\mathbf v_1+\mathbf x_2\times\mathbf v_2=0 .
\end{equation}
If $\mathbf x_1$ and $\mathbf x_2$ are independent, the scalar products with $\mathbf x_1$ and $\mathbf x_2$ show that $\mathbf v_2$ and $\mathbf v_1$ are orthogonal to $\mathbf x_1\times\mathbf x_2$. Velocities then lie in the molecular plane. If the molecule is linear, $\mathbf x_i=a_i\mathbf e$, the condition gives $a_1\mathbf v_{1\perp}+a_2\mathbf v_{2\perp}=0$. The transverse velocities are then parallel to one another, and again one plane contains all positions and velocities. The forces of a rotation-invariant and reflection-invariant potential lie in that plane too, so the motion stays in it.

Six planar coordinates less two translations and one rotation leave $n=3$. I keep the sign of the bend angle $\chi$, the deviation from linearity. Bent shapes with $\chi<0$ and $\chi>0$ are not related by a rotation within the plane, although a half-turn about the linear axis in space maps one to the other. The linear shape lies between them.

My model potential near this shape, with bond stretches $\rho_1,\rho_2$, bond length $r$ and assumed constants $f,\kappa>0$, is
\begin{equation}
V=E_0+\tfrac f2(\rho_1^2+\rho_2^2)-\tfrac\kappa2\chi^2 .
\end{equation}
I set $\mu=1+2m_{\rm H}/m_{\rm O}$ and list displacements in the order H, O, H. All three patterns below have zero linear and angular momentum to first order, and they are mutually orthogonal in the mass metric:
\begin{itemize}
\item Symmetric stretch, $(-a,0,a)$ along the axis: $T=m_{\rm H}\dot a^2$ and $V-E_0=fa^2$.
\item Antisymmetric stretch, $(b,-2bm_{\rm H}/m_{\rm O},b)$ along the axis: $T=m_{\rm H}\mu\,\dot b^2$ and $V-E_0=f\mu^2b^2$.
\item Bend, $(y,-2ym_{\rm H}/m_{\rm O},y)$ across the axis: $T=m_{\rm H}\mu\,\dot y^2$, $\chi=2\mu y/r$ and $V-E_0=-2\kappa\mu^2y^2/r^2$.
\end{itemize}
The ratios of potential to kinetic coefficients give
\begin{equation}
\omega_s^2=\frac{f}{m_{\rm H}},\qquad \omega_a^2=\frac{f\mu}{m_{\rm H}},\qquad \lambda^2=\frac{2\kappa\mu}{m_{\rm H}r^2}.
\end{equation}
One mode is unstable and two are stable, so the linear shape is an index-one saddle. At fixed $E>E_0$ the shell has dimension 5, the dividing surface is $S^4$, its equator, the NHIM, is $S^3$, and $W^s$ and $W^u$ have dimension 4.

\section*{Numerical illustration}

I use $m_{\rm H}=1.0078$ amu and $m_{\rm O}=15.995$ amu. The assumed saddle parameters are $f=850$ N/m, $\kappa=3$ eV (angles in radians), $r=0.95$ \AA{} and $E_0=1.4$ eV. The assumed well quanta $\hbar\Omega_j$ are 460, 470 and 200 meV. The total energy is $E=3$ eV, so the excess is $\varepsilon=1.60$ eV.

The stable quanta at the saddle are $\hbar\omega_s=469$ meV and $\hbar\omega_a=498$ meV, and the unstable mode has $\hbar\lambda=176$ meV. For $n=3$ the flux in Planck cells is
\begin{equation}
\frac{\phi}{h^2}=\frac{\varepsilon^2}{2\,\hbar\omega_s\,\hbar\omega_a}=5.48.
\end{equation}
The frequency factor is $\Omega_1\Omega_2\Omega_3/(2\pi\omega_s\omega_a)=44.8$ ps$^{-1}$, and the energy factor is $(1-E_0/E)^2=0.284$. Their product is the rate of passage through the linear shape in this model:
\begin{equation}
k(E)=12.7\ \mathrm{ps}^{-1}.
\end{equation}